# L2 and L3 Dipole Matrix Elements in PAW and 2:1 Branching: a program that tests the result

```python
"""
Result under test: for a 2p core level and final states whose density matrix
is the unit matrix in spin, the dipole strengths obey S(L3):S(L2) = 2:1, and
empty shells give S_j(s) = (2j+1) I_s^2/9, S_j(d) = 2(2j+1) I_d^2/9.
I_l = integral u_El(r) r u_2p(r) dr; C_1q = sqrt(4 pi/3) Y_1q.
PAW: <psi|r|core> = sum_i <psi~|p~_i><phi_i|r|core> inside the sphere.
Example: spherical spin-restricted LDA potassium atom, no core hole.
Internally hartree atomic units. Radial functions are stored as
g = sqrt(J) u on r = a(exp(t)-1), J = dr/dt, so integral u^2 dr = h sum g^2.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import lpmv
from pyscf import gto, dft
from pyscf.dft import libxc

EV = const.physical_constants["Hartree energy in eV"][0]
ALPHA = const.fine_structure
Z = 19

# ---------------- radial grid and LDA atom ----------------
a_grid, r_max, n_grid = 0.05, 40.0, 2500
h = np.log(r_max / a_grid + 1) / n_grid
t = h * np.arange(1, n_grid + 1)
r = a_grid * np.expm1(t)
J = r + a_grid
off = -1 / (2 * h**2 * J[:-1] * J[1:])


def kinetic_diagonal(l):
    return 1 / (h * J)**2 + 1 / (8 * J**2) + l * (l + 1) / (2 * r**2)


def bound_states(l, potential, count):
    e, g = eigh_tridiagonal(kinetic_diagonal(l) + potential, off,
                            select="i", select_range=(0, count - 1))
    return e, g / sqrt(h)


def lda_atom(occupations):
    v = -(1 + (Z - 1) * np.exp(-2 * r)) / r
    for _ in range(400):
        q = np.zeros(n_grid)
        levels = {}
        for l, occ in occupations.items():
            levels[l], g = bound_states(l, v, len(occ))
            q += (g**2) @ np.array(occ, float)
        inner = h * (np.cumsum(q) - q / 2)
        outer = h * (np.sum(q / r) - np.cumsum(q / r) + q / (2 * r))
        density = q / (4 * pi * r**2 * J)
        vxc = np.ravel(libxc.eval_xc("lda,vwn", density)[1][0])
        v_new = -Z / r + inner / r + outer + vxc
        change = np.max(np.abs(v_new - v) * r)
        if change < 1e-5:
            return v, levels
        v = v + 0.3 * (v_new - v)
    raise AssertionError("atomic self-consistency not reached")


# Check of the grid atom against a Gaussian-basis calculation of the ion.
_, ion_levels = lda_atom({0: [2, 2, 2], 1: [6, 6]})
mol = gto.M(atom="K 0 0 0", basis="def2-qzvp", charge=1, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mf.kernel()
assert mf.converged
ion_2p_gauss = mf.mo_energy[2]
# tolerance: contraction of the Gaussian basis in the core region
assert abs(ion_levels[1][0] - ion_2p_gauss) < 0.02

V, levels = lda_atom({0: [2, 2, 2, 1], 1: [6, 6]})


def core_2p(extra):
    e, g = bound_states(1, V + extra, 1)
    g = g[:, 0]
    return e[0], g * np.sign(np.sum(g))


e_2p, core = core_2p(0 * r)
mass = 1 + ALPHA**2 * (e_2p - V) / 2
xi = ALPHA**2 / 2 * np.gradient(V, r) / r / mass**2
e_32, core_32 = core_2p(0.5 * xi)
e_12, core_12 = core_2p(-xi)
gap = e_32 - e_12
gap_first_order = 1.5 * h * np.sum(core**2 * xi)
assert gap > 0 and abs(gap / gap_first_order - 1) < 0.05

# ---------------- partial waves and PAW reconstruction ----------------
n = int(np.searchsorted(r, 3.0))
core_leak = h * np.sum(core[n:]**2)
assert core_leak < 1e-6


def partial_wave(energy, l):
    d = kinetic_diagonal(l) + V
    g = np.zeros(n + 1)
    g[0] = 1.0
    g[1] = (energy - d[0]) * g[0] / off[0]
    for i in range(1, n):
        g[i + 1] = ((energy - d[i]) * g[i] - off[i - 1] * g[i - 1]) / off[i]
    g /= sqrt(h * np.sum(g[:n]**2))
    return g * np.sign(g[n])


def radial_integral(wave, core_wave):
    return h * np.sum(wave[:n] * r[:n] * core_wave[:n])


slope = (V[n + 1] - V[n - 1]) / (r[n + 1] - r[n - 1])
V_smooth = V[n] + slope * (r**2 - r[n]**2) / (2 * r[n])


def paw_integral(l, energy, half_window):
    """Solve the pseudo equation, then use only projections and phi_i."""
    eps = np.array([energy - half_window, energy + half_window])
    phi = np.array([partial_wave(e, l) for e in eps]).T
    x = r[:n + 1] / r[n]
    poly = np.array([np.sqrt(J[:n + 1]) * x**(l + 1 + 2 * k)
                     for k in range(4)]).T
    smooth = poly @ np.linalg.solve(poly[n - 3:], phi[n - 3:])
    d = (kinetic_diagonal(l) + V_smooth)[:n]
    h_smooth = d[:, None] * smooth[:n] + off[:n, None] * smooth[1:]
    h_smooth[1:] += off[:n - 1, None] * smooth[:n - 1]
    chi = smooth[:n] * eps - h_smooth
    B = h * smooth[:n].T @ chi
    projectors = chi @ np.linalg.inv(B)
    overlap = h * (phi[:n].T @ phi[:n] - smooth[:n].T @ smooth[:n])
    M = B + overlap * (eps - energy)[None, :]
    band = np.zeros((3, n))
    band[0, 1:] = off[:n - 1]
    band[1] = d - energy
    band[2, :-1] = off[:n - 1]
    source = np.zeros(n)
    source[-1] = -off[n - 1] * partial_wave(energy, l)[n]
    sol = solve_banded((1, 1), band, np.column_stack([source, projectors]))
    c = np.linalg.solve(np.eye(2) + h * projectors.T @ sol[:, 1:] @ M,
                        h * projectors.T @ sol[:, 0])
    return c @ np.array([radial_integral(phi[:, i], core) for i in (0, 1)])


E = 4.0 / EV
waves = {l: partial_wave(E, l) for l in (0, 2)}
I = {l: radial_integral(waves[l], core) for l in (0, 2)}
I32 = {l: radial_integral(waves[l], core_32) for l in (0, 2)}
I12 = {l: radial_integral(waves[l], core_12) for l in (0, 2)}
paw, paw_error = {}, {}
for l in (0, 2):
    paw[l] = paw_integral(l, E, 1.5 / EV)
    wide = abs(paw[l] / I[l] - 1)
    narrow = abs(paw_integral(l, E, 0.75 / EV) / I[l] - 1)
    paw_error[l] = (wide, narrow)
    assert wide < 0.02 and narrow < 0.5 * wide

# ---------------- angular algebra from definitions ----------------
def spin_orbit(l):
    m = np.arange(-l, l + 1)
    lz = np.diag(m.astype(float))
    lp = np.diag([sqrt(l * (l + 1) - k * (k + 1)) for k in m[:-1]], -1)
    sz, sp = np.diag([0.5, -0.5]), np.array([[0., 1.], [0., 0.]])
    ls = np.kron(lz, sz) + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
    jz = np.kron(lz, np.eye(2)) + np.kron(np.eye(2 * l + 1), sz)
    return ls, jz


LS, JZ = spin_orbit(1)
# columns: j=1/2 (m=-1/2,1/2), then j=3/2 (m=-3/2..3/2)
spinors = np.linalg.eigh(10 * LS + JZ)[1]
labels = [(0.5, -0.5), (0.5, 0.5)] + [(1.5, k - 1.5) for k in range(4)]


def closed_spinor(j, mj):
    up, down = sqrt((1.5 + mj) / 3), sqrt((1.5 - mj) / 3)
    if j == 0.5:
        up, down = -down, up
    vec = np.zeros(6)
    for m, spin, amp in ((mj - 0.5, 0, up), (mj + 0.5, 1, down)):
        if abs(m) <= 1:
            vec[2 * int(round(m + 1)) + spin] = amp
    return vec


for k, (j, mj) in enumerate(labels):
    overlap_k = closed_spinor(j, mj) @ spinors[:, k]
    assert abs(abs(overlap_k) - 1) < 1e-12
    spinors[:, k] *= np.sign(overlap_k)
P12 = spinors[:, :2] @ spinors[:, :2].T
P32 = spinors[:, 2:] @ spinors[:, 2:].T
assert np.allclose(P32, (2 * np.eye(6) + 2 * LS) / 3)
assert np.allclose(P12, (np.eye(6) - 2 * LS) / 3)

x_nodes, x_weights = np.polynomial.legendre.leggauss(12)
phi_nodes = 2 * pi * np.arange(16) / 16
X, PHI = np.meshgrid(x_nodes, phi_nodes, indexing="ij")
W = x_weights[:, None] * np.full((1, 16), 2 * pi / 16)


def harmonic(l, m):
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    y = norm * lpmv(k, l, X) * np.exp(1j * k * PHI)
    return y if m >= 0 else (-1)**k * y.conj()


def c1(q):
    if q == 0:
        return X
    return -q * np.sqrt((1 - X**2) / 2) * np.exp(1j * q * PHI)


def angular_formula(l, mf_, m, q):
    if mf_ != m + q:
        return 0.0
    if l == 0:
        return 1 / sqrt(3) if q == 0 else -1 / sqrt(3)
    if q == 0:
        return sqrt((4 - m * m) / 15)
    return sqrt((2 + q * m) * (3 + q * m) / 30)


final = [(0, 0)] + [(2, m) for m in range(-2, 3)]
G = {}
for q in (-1, 0, 1):
    G[q] = np.array([[np.sum(W * harmonic(l, mm).conj() * c1(q)
                             * harmonic(1, m)) for m in (-1, 0, 1)]
                     for l, mm in final])
    closed = np.array([[angular_formula(l, mm, m, q) for m in (-1, 0, 1)]
                       for l, mm in final])
    assert np.allclose(G[q], closed, atol=1e-12)

# j-resolved amplitudes: definition against the product formula
for q in (-1, 0, 1):
    amplitudes = np.kron(G[q], np.eye(2)) @ spinors
    for k, (j, mj) in enumerate(labels):
        vec = closed_spinor(j, mj)
        for f, (l, mm) in enumerate(final):
            for s in (0, 1):
                m = mm - q
                value = 0.0
                if abs(m) <= 1:
                    value = vec[2 * (m + 1) + s] * angular_formula(l, mm, m, q)
                assert abs(amplitudes[2 * f + s, k] - value) < 1e-12


def strengths(density, orbital_dipole):
    """Strengths (L3, L2) for a final-state density in spin-orbital space."""
    amp = np.kron(orbital_dipole, np.eye(2)) @ spinors
    per_state = np.einsum("fk,fg,gk->k", amp.conj(), density, amp).real
    return per_state[2:].sum(), per_state[:2].sum()


radial = np.diag([I[0]] + [I[2]] * 5)
select_s = np.diag([1.0] * 2 + [0.0] * 10)
select_d = np.eye(12) - select_s
S = {0: strengths(select_s, radial @ G[0]),
     2: strengths(select_d, radial @ G[0])}
for l, factor in ((0, 1), (2, 2)):
    for value, j in zip(S[l], (1.5, 0.5)):
        assert np.isclose(value, factor * (2 * j + 1) * I[l]**2 / 9)

# theorem: arbitrary anisotropy, s-d interference, complex polarization
rng = np.random.default_rng(1)
ratios = []
for _ in range(20):
    A = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    pol = rng.normal(size=3) + 1j * rng.normal(size=3)
    D = radial @ sum(p * G[q] for p, q in zip(pol, (-1, 0, 1)))
    l3, l2 = strengths(np.kron(A @ A.conj().T, np.eye(2)), D)
    ratios.append(l3 / l2)
assert np.allclose(ratios, 2, atol=1e-10)

# spin-polarized final states, real polarization, time-reversal-even orbitals
theta = np.zeros((6, 6))
theta[0, 0] = 1
for m in range(-2, 3):
    theta[3 - m, 3 + m] = (-1)**m
spin_up, spin_down = np.diag([1., 0.]), np.diag([0., 1.])
for _ in range(10):
    A = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    rho = A @ A.conj().T
    rho = (rho + theta @ rho.conj() @ theta.T) / 2
    nx, ny, nz = rng.normal(size=3)
    D = radial @ (nx * (G[-1] - G[1]) / sqrt(2)
                  + 1j * ny * (G[-1] + G[1]) / sqrt(2) + nz * G[0])
    l3, l2 = strengths(np.kron(rho, spin_up), D)
    assert np.isclose(l3 / l2, 2)

d_orbitals = np.diag([0.] + [1.] * 5)
circular = []
for spin in (spin_up, spin_down):
    l3, l2 = strengths(np.kron(d_orbitals, spin), G[1])
    circular.append(l3 / l2)
assert np.allclose(circular, [5, 1])

# d shell resolved by its own total angular momentum
val, vec = np.linalg.eigh(spin_orbit(2)[0])
resolved = {}
for name, keep in (("3/2", val < 0), ("5/2", val > 0)):
    rho = np.zeros((12, 12))
    rho[2:, 2:] = vec[:, keep] @ vec[:, keep].T
    resolved[name] = strengths(rho, G[0])
unit = resolved["3/2"][0]
assert np.allclose([resolved["5/2"][0] / unit, resolved["3/2"][1] / unit],
                   [9, 5])
assert abs(resolved["5/2"][1]) < 1e-12
whole = [resolved["3/2"][k] + resolved["5/2"][k] for k in (0, 1)]
assert np.isclose(whole[0] / whole[1], 2)

# electron-hole exchange: full 60-state model against two-level reduction
K_ex = gap / 4
H = np.diag(np.tile([gap] * 2 + [0.0] * 4, 10)).astype(complex)
bright = {}
for q in (-1, 0, 1):
    b = (np.kron(G[q], np.eye(2)) @ spinors)[2:].ravel()
    bright[q] = b / np.linalg.norm(b)
    H += K_ex * np.outer(bright[q], bright[q].conj())
ev, modes = np.linalg.eigh(H)
weight = np.abs(modes.conj().T @ bright[0])**2
exchange_ratio = weight[ev < gap / 2].sum() / weight[ev > gap / 2].sum()
two = np.array([[2 * K_ex / 3, sqrt(2) * K_ex / 3],
                [sqrt(2) * K_ex / 3, gap + K_ex / 3]])
w2 = (np.linalg.eigh(two)[1].T @ np.array([sqrt(2 / 3), sqrt(1 / 3)]))**2
assert np.isclose(exchange_ratio, w2[0] / w2[1]) and exchange_ratio < 2

# correction from j-dependent core radial functions
ratio_j = {l: 2 * (I32[l] / I12[l])**2 for l in (0, 2)}
S3 = strengths(np.eye(12), np.diag([I32[0]] + [I32[2]] * 5) @ G[0])[0]
S2 = strengths(np.eye(12), np.diag([I12[0]] + [I12[2]] * 5) @ G[0])[1]
photon = (E - e_32, E - e_12)
mean_r = [h * np.sum(c**2 * r) for c in (core_32, core_12)]
assert mean_r[0] > mean_r[1]

# ---------------- printed results ----------------
print(f"K+ 2p level, radial grid: {ion_levels[1][0]:.4f} hartree")
print(f"K+ 2p level, Gaussian basis: {ion_2p_gauss:.4f} hartree")
print(f"K atom 2p level without spin-orbit: {e_2p*EV:.2f} eV")
print(f"K atom 4s level: {levels[0][3]*EV:.3f} eV")
print(f"2p spin-orbit splitting: {gap*EV:.3f} eV")
print(f"2p splitting, first order: {gap_first_order*EV:.3f} eV")
print(f"sphere radius (sums end half a grid step inside): {r[n]:.3f} bohr")
print(f"2p norm outside sphere: {core_leak:.1e}")
print(f"final-state energy above vacuum: {E*EV:.2f} eV")
for l, name in ((0, "s"), (2, "d")):
    print(f"I_{name}, all-electron: {I[l]:.6f} bohr")
    print(f"I_{name}, PAW, energies 4 +/- 1.5 eV: {paw[l]:.6f} bohr")
    print(f"PAW relative error {name}, +/-1.5 eV: {paw_error[l][0]:.2e}")
    print(f"PAW relative error {name}, +/-0.75 eV: {paw_error[l][1]:.2e}")
    print(f"strength L3 to {name}: {S[l][0]:.4e} bohr^2")
    print(f"strength L2 to {name}: {S[l][1]:.4e} bohr^2")
total3, total2 = S[0][0] + S[2][0], S[0][1] + S[2][1]
print(f"total strength L3: {total3:.4e} bohr^2")
print(f"total strength L2: {total2:.4e} bohr^2")
print(f"L3/L2 with common 2p radial function: {total3/total2:.6f}")
z_amp = np.abs(np.kron(G[0], np.eye(2)) @ spinors)**2
for k in (1, 4, 5):
    j, mj = labels[k]
    print(f"z light, j={j}, mj={mj}: angular strength "
          f"s {z_amp[:2, k].sum():.6f}, d {z_amp[2:, k].sum():.6f}")
print(f"largest |L3/L2 - 2|, 20 random cases: "
      f"{np.max(np.abs(np.array(ratios)-2)):.1e}")
print(f"angular strength 3/2 to d5/2: {resolved['5/2'][0]:.6f}")
print(f"angular strength 3/2 to d3/2: {resolved['3/2'][0]:.6f}")
print(f"angular strength 1/2 to d3/2: {resolved['3/2'][1]:.6f}")
print(f"L3/L2 into d3/2 alone: "
      f"{resolved['3/2'][0]/resolved['3/2'][1]:.4f}")
print(f"L3/L2, q=+1 light, spin-up d only: {circular[0]:.4f}")
print(f"L3/L2, q=+1 light, spin-down d only: {circular[1]:.4f}")
print(f"model exchange K = splitting/4: {K_ex*EV:.3f} eV")
print(f"L3/L2 with model exchange: {exchange_ratio:.4f}")
print(f"mean radius 2p3/2: {mean_r[0]:.5f} bohr")
print(f"mean radius 2p1/2: {mean_r[1]:.5f} bohr")
print(f"I_s from 2p3/2, 2p1/2: {I32[0]:.6f}, {I12[0]:.6f} bohr")
print(f"I_d from 2p3/2, 2p1/2: {I32[2]:.6f}, {I12[2]:.6f} bohr")
print(f"L3/L2 s channel, j-dependent core: {ratio_j[0]:.4f}")
print(f"L3/L2 d channel, j-dependent core: {ratio_j[2]:.4f}")
print(f"L3/L2 total strength, j-dependent core: {S3/S2:.4f}")
print(f"photon energies L3, L2: {photon[0]*EV:.2f}, {photon[1]*EV:.2f} eV")
print(f"L3/L2 cross section at equal final energy: "
      f"{S3*photon[0]/(S2*photon[1]):.4f}")
print("no test failed")
```

Printed output:

```
K+ 2p level, radial grid: -10.5115 hartree
K+ 2p level, Gaussian basis: -10.5272 hartree
K atom 2p level without spin-orbit: -279.84 eV
K atom 4s level: -2.417 eV
2p spin-orbit splitting: 2.834 eV
2p splitting, first order: 2.815 eV
sphere radius (sums end half a grid step inside): 3.007 bohr
2p norm outside sphere: 8.2e-11
final-state energy above vacuum: 4.00 eV
I_s, all-electron: -0.051040 bohr
I_s, PAW, energies 4 +/- 1.5 eV: -0.051034 bohr
PAW relative error s, +/-1.5 eV: 1.28e-04
PAW relative error s, +/-0.75 eV: 3.19e-05
strength L3 to s: 1.1578e-03 bohr^2
strength L2 to s: 5.7891e-04 bohr^2
I_d, all-electron: 0.159055 bohr
I_d, PAW, energies 4 +/- 1.5 eV: 0.159200 bohr
PAW relative error d, +/-1.5 eV: 9.10e-04
PAW relative error d, +/-0.75 eV: 2.29e-04
strength L3 to d: 2.2488e-02 bohr^2
strength L2 to d: 1.1244e-02 bohr^2
total strength L3: 2.3645e-02 bohr^2
total strength L2: 1.1823e-02 bohr^2
L3/L2 with common 2p radial function: 2.000000
z light, j=0.5, mj=0.5: angular strength s 0.111111, d 0.222222
z light, j=1.5, mj=0.5: angular strength s 0.222222, d 0.244444
z light, j=1.5, mj=1.5: angular strength s 0.000000, d 0.200000
largest |L3/L2 - 2|, 20 random cases: 1.1e-15
angular strength 3/2 to d5/2: 0.800000
angular strength 3/2 to d3/2: 0.088889
angular strength 1/2 to d3/2: 0.444444
L3/L2 into d3/2 alone: 0.2000
L3/L2, q=+1 light, spin-up d only: 5.0000
L3/L2, q=+1 light, spin-down d only: 1.0000
model exchange K = splitting/4: 0.709 eV
L3/L2 with model exchange: 1.1931
mean radius 2p3/2: 0.35277 bohr
mean radius 2p1/2: 0.35047 bohr
I_s from 2p3/2, 2p1/2: -0.051452, -0.050209 bohr
I_d from 2p3/2, 2p1/2: 0.159767, 0.157616 bohr
L3/L2 s channel, j-dependent core: 2.1003
L3/L2 d channel, j-dependent core: 2.0550
L3/L2 total strength, j-dependent core: 2.0572
photon energies L3, L2: 282.90, 285.74 eV
L3/L2 cross section at equal final energy: 2.0368
no test failed
```
